# Dyakonov-Perel spin relaxation and motional narrowing in a silicon channel: a program that tests the result

```python
# Dyakonov-Perel spin relaxation in a two-dimensional channel, taken as
# unbounded (much wider than the spin precession length v/Omega).
# Result under test: Gamma_ij = tau*(<Omega^2> delta_ij - <Omega_i Omega_j>),
# valid for Omega*tau << 1; for Rashba coupling 1/tau_z = Omega^2*tau and
# 1/tau_x = Omega^2*tau/2.
# Omega: spin precession rate (rad/s) at the Fermi wave number k,
# tau: transport (momentum) scattering time, alpha: Rashba coefficient,
# beta: Dresselhaus-type coefficient, a = 2 alpha k/hbar, b = 2 beta k/hbar.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

N = 15
phi = 2 * np.pi * np.arange(N) / N
difference = phi[:, None] - phi[None, :]
I3 = np.eye(3)
uniform = np.kron(np.ones((N, 1)), I3)


def cross_matrix(v):
    return np.array([[0, -v[2], v[1]], [v[2], 0, -v[0]], [-v[1], v[0], 0]])


def kinetic_matrix(a, b, tau, cyclotron=0.0, larmor=0.0):
    """Matrix K of dS/dt = K S for spins on a grid of momentum angles."""
    w = np.exp(2 * np.cos(difference))          # forward-peaked scattering
    w /= tau * np.sum(w[0] * (1 - np.cos(difference[0])))
    collisions = w - np.diag(w.sum(axis=1))
    steps = np.arange(N)[:, None] - np.arange(N)[None, :]
    safe = np.where(steps == 0, 1.0, np.sin(difference / 2))
    derivative = np.where(steps == 0, 0.0, 0.5 * (-1.0) ** np.abs(steps) / safe)
    K = np.kron(collisions - cyclotron * derivative, I3)
    for i, p in enumerate(phi):
        field = [a * np.sin(p) + b * np.cos(p),
                 -a * np.cos(p) - b * np.sin(p), larmor]
        K[3*i:3*i+3, 3*i:3*i+3] += cross_matrix(field)
    return K


def effective_rate_tensor(K):
    """Inverse of the time integral of the mean spin."""
    return np.linalg.inv(-(uniform.T / N) @ np.linalg.solve(K, uniform))


def slow_root(omega, tau):
    return 2 * omega**2 * tau / (1 + np.sqrt(1 - 4 * (omega * tau)**2 + 0j))


# Test: full rate tensor with both spin-orbit terms
a, b = 0.010, 0.004
tensor = effective_rate_tensor(kinetic_matrix(a, b, 1.0))
predicted = np.array([[(a*a + b*b) / 2, a*b, 0],
                      [a*b, (a*a + b*b) / 2, 0], [0, 0, a*a + b*b]])
tensor_error = np.max(np.abs(tensor - predicted)) / predicted[2, 2]
assert tensor_error < 1e-3
in_plane = np.linalg.eigvalsh((tensor[:2, :2] + tensor[:2, :2].T) / 2)
assert np.allclose(in_plane, [(a-b)**2 / 2, (a+b)**2 / 2], rtol=2e-3)

# Test: time evolution of S_z against the damped oscillator, both regimes
oscillator_error = 0.0
for x in (0.1, 0.4, 2.0):
    K = kinetic_matrix(x, 0, 1.0)
    kappa = np.sqrt(0.25 - x**2 + 0j)
    for t in (0.7, 3.0, 8.0):
        numeric = ((uniform.T / N) @ expm(K * t) @ uniform)[2, 2]
        formula = np.exp(-t/2) * (np.cosh(kappa*t) + np.sinh(kappa*t)/(2*kappa))
        oscillator_error = max(oscillator_error, abs(numeric - formula))
assert oscillator_error < 1e-9

# Decay rate of S_z in units of Omega, from eigenvalues of the kinetic matrix
regime_table = []
for x in (0.05, 0.1, 0.25, 0.5, 1.0, 2.0):
    eig = np.linalg.eigvals(kinetic_matrix(x, 0, 1.0))
    nearest = eig[np.argmin(np.abs(eig + slow_root(x, 1.0)))]
    assert abs(nearest + slow_root(x, 1.0)) < 1e-5   # double root at x = 1/2
    regime_table.append((x, -nearest.real / x))
scaled = [r for _, r in regime_table]
assert scaled[0] < scaled[1] < scaled[2] < scaled[3] > scaled[4] > scaled[5]

# Test: perpendicular magnetic field (cyclotron and Larmor rotation)
K = kinetic_matrix(0.05, 0, 1.0, cyclotron=1.5, larmor=0.3)
assert np.isclose(effective_rate_tensor(K)[2, 2],
                  0.05**2 / (1 + (1.5 - 0.3)**2), rtol=1e-6)

# Test: Monte Carlo of single spins, forward-peaked random collisions
rng = np.random.default_rng(7)


def monte_carlo(omega, tau, t_end, count=20000, width=0.8):
    flight = tau * (1 - np.exp(-width**2 / 2))   # mean time between collisions
    angle = rng.uniform(0, 2 * np.pi, count)
    sx, sy, sz = np.zeros(count), np.zeros(count), np.ones(count)
    x, y, left = np.zeros(count), np.zeros(count), np.full(count, t_end)
    while left.max() > 0:
        dt = np.minimum(rng.exponential(flight, count), left)
        left -= dt
        cp, sp = np.cos(angle), np.sin(angle)
        x += cp * dt
        y += sp * dt
        c, s = np.cos(omega * dt), np.sin(omega * dt)
        along = (sp * sx - cp * sy) * (1 - c)
        nx, ny, nz = -cp * sz, -sp * sz, sp * sy + cp * sx
        sx, sy, sz = (sx*c + nx*s + sp*along, sy*c + ny*s - cp*along,
                      sz*c + nz*s)
        angle += rng.normal(0, width, count)
    return sz.mean(), np.mean(x**2 + y**2), tau / flight


omega_mc = 0.15
t_mc = 1 / omega_mc**2
mc_results = []
for tau_mc in (1.0, 0.25):
    mean_sz, r2, ratio = monte_carlo(omega_mc, tau_mc, t_mc)
    expected = np.exp(-omega_mc**2 * tau_mc * t_mc)
    r2_expected = 2*tau_mc*(t_mc - tau_mc*(1 - np.exp(-t_mc/tau_mc)))
    assert abs(mean_sz - expected) < 0.015       # four or more standard errors
    assert abs(r2 / r2_expected - 1) < 0.03      # about four standard errors
    mc_results.append((tau_mc, mean_sz, expected, r2 / r2_expected))
assert mc_results[1][1] > mc_results[0][1]

# Worked example: Si/SiGe quantum well, rough typical parameters
hbar, e, kB = const.hbar, const.e, const.k
mass_ratio, density_cm2, valleys = 0.19, 3e11, 2
alpha_ueV_nm, mobility_cm2, temperature = 5.0, 1e5, 1.0
delta_g, valley_meV, g_factor, field_T = 0.002, 0.1, 2.0, 0.3
m = mass_ratio * const.m_e
kF = np.sqrt(2 * np.pi * density_cm2 * 1e4 / valleys)
EF = (hbar * kF)**2 / (2 * m)
vF = hbar * kF / m
alpha = alpha_ueV_nm * 1e-6 * e * 1e-9
Omega = 2 * alpha * kF / hbar


def tau_of(mobility):
    return mobility * 1e-4 * m / e


tau = tau_of(mobility_cm2)
rate_z = Omega**2 * tau
kT = kB * temperature
D = vF**2 * tau / 2

print("INPUT (rough): Si/SiGe well, mass ratio", mass_ratio, "valleys", valleys)
print(f"density = {density_cm2:.1e} cm^-2, temperature = {temperature} K")
print(f"alpha = {alpha_ueV_nm} ueV nm, mobility = {mobility_cm2:.1e} cm2/Vs")
print(f"Fermi wave number = {kF*1e-9:.4f} nm^-1")
print(f"Fermi energy = {EF/e*1e3:.3f} meV")
print(f"Fermi velocity = {vF:.3e} m/s")
print(f"spin splitting hbar*Omega = {hbar*Omega/e*1e6:.3f} ueV")
print(f"precession rate Omega = {Omega:.3e} rad/s")
print(f"transport time tau = {tau*1e12:.2f} ps")
print(f"turn per transport time Omega*tau = {Omega*tau:.4f} rad")
print(f"rate 1/tau_z = {rate_z:.3e} s^-1")
print(f"lifetime tau_z = {1e9/rate_z:.1f} ns, tau_x = {2e9/rate_z:.1f} ns")
print(f"diffusion constant D = {D*1e4:.0f} cm2/s")
print(f"length sqrt(D tau_z) = {np.sqrt(D/rate_z)*1e6:.1f} um")

print("SCAN: mobility cm2/Vs | Omega*tau | tau_z narrowing ns | tau_z kinetic"
      " ns | with collision flips ns | length without flips um")
for mob in (1e4, 3e4, 1e5, 3e5, 1e6):
    t = tau_of(mob)
    x = Omega * t
    eig = np.linalg.eigvals(kinetic_matrix(x, 0, 1.0))
    kinetic_rate = np.sort(-eig.real)[2] / t
    narrow = Omega**2 * t
    assert abs(kinetic_rate / narrow - 1) < 2 * x**2 + 1e-6
    total = narrow + delta_g**2 / t
    length = np.sqrt(vF**2 * t / 2 / narrow)
    print(f"  {mob:.0e} | {x:.4f} | {1e9/narrow:.2f} | {1e9/kinetic_rate:.2f}"
          f" | {1e9/total:.2f} | {length*1e6:.1f}")

best = minimize_scalar(lambda u: np.log(Omega**2*np.exp(u)
                                       + delta_g**2/np.exp(u)),
                       bounds=(np.log(1e-14), np.log(1e-9)), method="bounded")
tau_best = delta_g / Omega
assert abs(np.exp(best.x) / tau_best - 1) < 1e-2
print(f"mobility at Omega*tau = 1/2: {0.5/Omega*e/m*1e4:.2e} cm2/Vs")
print(f"optimum mobility with collision flips = {tau_best*e/m*1e4:.2e} cm2/Vs")
print(f"longest tau_z there = {1e9/(2*Omega*delta_g):.0f} ns")

# Thermal spread of the rate (proportional to energy at constant tau)
chemical = EF + kT * np.log1p(-np.exp(-EF / kT))
energy = np.linspace(0, EF + 40 * kT, 40001)
weight = 1 / (4 * kT * np.cosh((energy - chemical) / (2 * kT))**2)
norm = np.trapezoid(weight, energy) if hasattr(np, "trapezoid") \
    else np.trapz(weight, energy)
mean_E = np.sum(weight * energy) / np.sum(weight)
spread = np.sqrt(np.sum(weight * (energy - mean_E)**2) / np.sum(weight))
assert abs(norm - 1) < 1e-4 and abs(mean_E / EF - 1) < 1e-3

print("NEGLECTED EFFECTS at the example's mobility")
print(f"finite Omega*tau: rate changes by "
      f"{(slow_root(Omega, tau).real/rate_z - 1)*100:.3f} %")
print(f"k_F times mean free path = {kF*vF*tau:.1f}")
print(f"kT/E_F = {kT/EF:.4f}; thermal spread of rate = {spread/EF*100:.1f} %")
print(f"valley splitting {valley_meV} meV (rough): rates differ by +-"
      f"{valley_meV*1e-3*e/2/EF*100:.1f} % between valleys")
kF_single = np.sqrt(2 * np.pi * density_cm2 * 1e4)
print(f"one valley only: rate times {(kF_single/kF)**2:.2f}")
full = effective_rate_tensor(kinetic_matrix(0.01, 0.00999, 1.0))[2, 2]
print(f"beta nearly equal to alpha: z rate times {full/0.01**2:.2f}")
ee = kT**2 / (hbar * EF) * np.log(EF / kT)
print(f"electron-electron rate times tau (order of size) = {ee*tau:.2f}")
print(f"collision flips, Delta g = {delta_g} (rough): share of DP rate = "
      f"{delta_g**2/tau/rate_z*100:.2f} %")
turn = e * field_T / m * tau * (1 - g_factor * mass_ratio / 2)
print(f"perpendicular field {field_T} T: tau_z times {1 + turn**2:.1f}")

print("TESTS")
print(f"rate tensor, largest relative error = {tensor_error:.1e}")
print(f"oscillator solution, largest error = {oscillator_error:.1e}")
print("Omega*tau : S_z decay rate / Omega")
print("  " + ", ".join(f"{x}: {r:.4f}" for x, r in regime_table))
print(f"Monte Carlo: Omega = {omega_mc}, time = {t_mc:.1f} (model units), "
      f"transport/flight time = {ratio:.2f}")
for tau_mc, got, want, r2 in mc_results:
    print(f"  tau = {tau_mc}: S_z = {got:.3f}, predicted {want:.3f}; "
          f"mean square distance / predicted = {r2:.3f}")
print("tests ok")
```

Running it gives:

```
INPUT (rough): Si/SiGe well, mass ratio 0.19 valleys 2
density = 3.0e+11 cm^-2, temperature = 1.0 K
alpha = 5.0 ueV nm, mobility = 1.0e+05 cm2/Vs
Fermi wave number = 0.0971 nm^-1
Fermi energy = 1.890 meV
Fermi velocity = 5.915e+04 m/s
spin splitting hbar*Omega = 0.971 ueV
precession rate Omega = 1.475e+09 rad/s
transport time tau = 10.80 ps
turn per transport time Omega*tau = 0.0159 rad
rate 1/tau_z = 2.350e+07 s^-1
lifetime tau_z = 42.6 ns, tau_x = 85.1 ns
diffusion constant D = 189 cm2/s
length sqrt(D tau_z) = 28.4 um
SCAN: mobility cm2/Vs | Omega*tau | tau_z narrowing ns | tau_z kinetic ns | with collision flips ns | length without flips um
  1e+04 | 0.0016 | 425.53 | 425.53 | 165.21 | 28.4
  3e+04 | 0.0048 | 141.84 | 141.84 | 120.71 | 28.4
  1e+05 | 0.0159 | 42.55 | 42.54 | 41.89 | 28.4
  3e+05 | 0.0478 | 14.18 | 14.15 | 14.16 | 28.4
  1e+06 | 0.1593 | 4.26 | 4.14 | 4.25 | 28.4
mobility at Omega*tau = 1/2: 3.14e+06 cm2/Vs
optimum mobility with collision flips = 1.26e+04 cm2/Vs
longest tau_z there = 170 ns
NEGLECTED EFFECTS at the example's mobility
finite Omega*tau: rate changes by 0.025 %
k_F times mean free path = 62.0
kT/E_F = 0.0456; thermal spread of rate = 8.3 %
valley splitting 0.1 meV (rough): rates differ by +-2.6 % between valleys
one valley only: rate times 2.00
beta nearly equal to alpha: z rate times 2.00
electron-electron rate times tau (order of size) = 0.20
collision flips, Delta g = 0.002 (rough): share of DP rate = 1.58 %
perpendicular field 0.3 T: tau_z times 6.9
TESTS
rate tensor, largest relative error = 1.3e-05
oscillator solution, largest error = 2.8e-15
Omega*tau : S_z decay rate / Omega
  0.05: 0.0501, 0.1: 0.1010, 0.25: 0.2679, 0.5: 1.0000, 1.0: 0.5000, 2.0: 0.2500
Monte Carlo: Omega = 0.15, time = 44.4 (model units), transport/flight time = 3.65
  tau = 1.0: S_z = 0.369, predicted 0.368; mean square distance / predicted = 0.994
  tau = 0.25: S_z = 0.781, predicted 0.779; mean square distance / predicted = 0.993
tests ok
```
